# Thickness sensitivity and roughness scattering in a finite square well: verification in Python

```python
"""Thickness sensitivity of a finite square well with equal masses.
Result under test: dE/dL = -2E/(L + 2/kappa), for every bound level.
E: energy above the well floor; L: well width; V0: fixed well depth;
k, kappa: wavevector in the well and decay constant in the barrier.
S = |dE/dL|; r = S divided by its hard-wall value at the same L.
The roughness scattering rate is multiplied by r**2.
Internal units: eV, nm, electron masses. C = hbar^2/m0 in eV nm^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigvalsh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ive, j0

C = sc.hbar**2 / (sc.m_e * sc.e) * 1e18
HBAR = sc.hbar / sc.e
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # eV nm

# Rough typical values for a Si(100) film between CaF2 barriers
V0, L0, MZ, MT, MB = 2.4, 2.0, 0.92, 0.19, 1.0
STEP, CORR, TEMP = 0.14, 4.0, 300.0
DENSITY = 1e11 * 1e-14                            # per nm^2
FIELD_MV_CM = 0.1
FIELD = FIELD_MV_CM * 0.1                         # eV/nm
EPS_SI, EPS_CAF2 = 11.7, 6.8
LATTICE, VALLEY_FRACTION = 0.543, 0.85
KT = sc.k * TEMP / sc.e
K0 = np.sqrt(2 * MZ * V0 / C)


def level(L, n=1, mw=MZ, mb=MZ):
    """Bound energy from wall matching with flux-conserving masses."""
    def mismatch(E):
        k = np.sqrt(2 * mw * E / C)
        kap = np.sqrt(2 * mb * (V0 - E) / C)
        return k * L - n * np.pi + 2 * np.arctan2(k * mb, kap * mw)
    return brentq(mismatch, 1e-12, V0 * (1 - 1e-13), xtol=1e-14)


def decay(E):
    return np.sqrt(2 * MZ * (V0 - E) / C)


def formula_S(L, n=1):
    E = level(L, n)
    return 2 * E / (L + 2 / decay(E))


def hard_S(L):
    return np.pi**2 * C / (MZ * L**3)


def inside(left, right, width, size):
    """Matrix of the indicator of the well in a sine basis."""
    n = np.arange(1, size + 1)
    d, s = n[:, None] - n, n[:, None] + n

    def integral(p, x):
        return x * np.sinc(p * x / width)
    return (integral(d, right) - integral(d, left)
            - integral(s, right) + integral(s, left)) / width


def hamiltonian(left, right, width, size=240, field=0.0):
    n = np.arange(1, size + 1)
    H = np.diag(C * (n * np.pi / width)**2 / (2 * MZ) + V0)
    H = H - V0 * inside(left, right, width, size)
    if field:
        def moment(p):
            safe = np.where(p == 0, 1, p)
            val = width**2 * (np.cos(np.pi * p) - 1) / (safe * np.pi)**2
            return np.where(p == 0, width**2 / 2, val)
        d, s = n[:, None] - n, n[:, None] + n
        x = (moment(d) - moment(s)) / width
        H = H + field * (x - width / 2 * np.eye(size))
    return H


def wall_slopes(L, field=0.0, which="right", h=1e-3, margin=2.5):
    """Energy derivatives when one wall alone is moved."""
    a, b, width = margin, margin + L, L + 2 * margin
    da, db = (h, 0) if which == "left" else (0, h)
    up = eigvalsh(hamiltonian(a + da, b + db, width, field=field))
    dn = eigvalsh(hamiltonian(a - da, b - db, width, field=field))
    return (up - dn) / (2 * h)


# Energies and slopes of several levels, without wall matching
for L in (1.0, 2.0, 3.0):
    energies = eigvalsh(hamiltonian(2.5, 2.5 + L, L + 5))
    slopes = wall_slopes(L)
    for n in range(1, int(K0 * L / np.pi) + 1):
        assert abs(energies[n - 1] / level(L, n) - 1) < 2e-4
        assert abs(-slopes[n - 1] / formula_S(L, n) - 1) < 1e-3

# Wall density and leakage probability from the eigenvector
E0 = level(L0)
kap0 = decay(E0)
k_well = np.sqrt(2 * MZ * E0 / C)
S0 = formula_S(L0)
leff = L0 + 2 / kap0
width = L0 + 5
_, vec = eigh(hamiltonian(2.5, 2.5 + L0, width))
modes = np.arange(1, 241)
psi_wall = np.sqrt(2 / width) * np.dot(
    vec[:, 0], np.sin(modes * np.pi * (2.5 + L0) / width))
assert abs(V0 * psi_wall**2 / S0 - 1) < 2e-3
p_out = 1 - vec[:, 0] @ inside(2.5, 2.5 + L0, width, 240) @ vec[:, 0]
assert abs(p_out / (S0 / (V0 * kap0)) - 1) < 2e-3

# Weakening, its rigorous brackets and the deep-well law
table = []
for L in (1.0, 2.0, 3.0, 5.0, 8.0):
    r = -wall_slopes(L)[0] / hard_S(L)
    kap = decay(level(L))
    soft = L / (L + 2 / kap)
    upper = (L / (L + 2 / K0))**2 * soft
    assert soft**3 * (1 - 2e-4) < r < upper * (1 + 2e-4)
    table.append((L, r**2, soft**6))
r0 = np.sqrt(table[1][1])
excess = r0 / (L0 / leff)**3 - 1
predicted = 4 / (3 * np.pi) * (k_well / kap0)**3
assert abs(excess / predicted - 1) < 0.08


def exponent_formula(L):
    E = level(L)
    kap = decay(E)
    le = L + 2 / kap
    return -2 * L / le * (3 - 4 * MZ * E / C / (kap**3 * le))


for L in (0.5, 2.0):
    hi, lo = wall_slopes(L * 1.02)[0], wall_slopes(L * 0.98)[0]
    measured = 2 * np.log(hi / lo) / np.log(1.02 / 0.98)
    assert abs(measured - exponent_formula(L)) < 0.015

# Maximum sensitivity of the model, found by diagonalization
theta = brentq(lambda t: 1 / np.tan(t) - 3 * np.tan(t)
               - t * np.cos(t) / (t * np.sin(t) + np.cos(t)), 0.1, 1.2)
x_max = 2 * theta / np.cos(theta)
s_max = (np.cos(theta)**3 * np.sin(theta)
         / (theta * np.sin(theta) + np.cos(theta)))
search = minimize_scalar(lambda L: wall_slopes(L)[0],
                         bounds=(0.05, 0.4), method="bounded",
                         options={"xatol": 1e-4})
assert abs(search.x * K0 / x_max - 1) < 0.02
assert abs(-search.fun / (V0 * K0 * s_max) - 1) < 2e-3


def ripple_gap(amplitude, Q, size=60, margin=1.5):
    """In-plane gap at Q/2 for a film with one sinusoidal wall."""
    w = L0 + 2 * margin
    phase = 2 * np.pi * np.arange(32) / 32
    mats = np.array([inside(margin, margin + L0 + amplitude * np.cos(p),
                            w, size) for p in phase])
    harmonic = [np.tensordot(np.cos(d * phase), mats, axes=1) / 32
                for d in range(6)]
    n = np.arange(1, size + 1)
    kinetic = C * (n * np.pi / w)**2 / (2 * MZ)
    blocks = []
    for i in range(6):
        row = [-V0 * harmonic[abs(i - j)] for j in range(6)]
        planar = C * ((i - 2.5) * Q)**2 / (2 * MT)
        row[i] = row[i] + np.diag(kinetic + V0 + planar)
        blocks.append(row)
    low = eigvalsh(np.block(blocks), subset_by_index=[0, 1])
    return low[1] - low[0]


Q = 2 / CORR
small_ratio = ripple_gap(0.01, Q) / (0.01 * S0)
assert abs(small_ratio - 1) < 5e-3
amp = np.sqrt(2) * STEP
large_ratio = ripple_gap(amp, Q) / (amp * S0)

# Roughness spectrum and angular average by quadrature
spectrum = quad(lambda x: 2 * np.pi * x * STEP**2
                * np.exp(-(x / CORR)**2) * j0(Q * x), 0, 10 * CORR)[0]
closed = np.pi * STEP**2 * CORR**2 * np.exp(-(Q * CORR)**2 / 4)
assert abs(spectrum / closed - 1) < 1e-7
for a in (0.2, 2.0):
    angle = quad(lambda t: (1 - np.cos(t))
                 * np.exp(-a * (1 - np.cos(t))), 0, np.pi)[0] / np.pi
    assert abs(angle / (ive(0, a) - ive(1, a)) - 1) < 1e-8


def mobility(S, screening=0.0):
    """Nondegenerate roughness-limited mobility in cm2/Vs."""
    t = (np.arange(400) + 0.5) * np.pi / 400

    def tau(energy):
        k = np.sqrt(2 * MT * energy / C)
        a = (k * CORR)**2 / 2
        if screening:
            q = 2 * k * np.sin(t / 2)
            u = 1 - np.cos(t)
            g = np.mean(u * np.exp(-a * u) * (q / (q + screening))**2)
        else:
            g = ive(0, a) - ive(1, a)
        return HBAR * C / (np.pi * MT * (S * STEP * CORR)**2 * g)
    # The substitution x = y^2 keeps the integrand smooth at low energy.
    mean = quad(lambda y: 2 * y**3 * np.exp(-y*y) * tau(KT * y*y) * 1e12,
                1e-6, 6, limit=200)[0] * 1e-12
    return sc.e * mean / (MT * sc.m_e) * 1e4


mu_soft, mu_hard = mobility(S0), mobility(hard_S(L0))
qs = 2 * np.pi * COULOMB * DENSITY / (EPS_CAF2 * KT)
mu_screened = mobility(S0, qs)

# Sizes of neglected effects
h = 1e-4
S_mass = -(level(L0 + h, mb=MB) - level(L0 - h, mb=MB)) / (2 * h)
S_right = -wall_slopes(L0, FIELD)[0]
S_left = wall_slopes(L0, FIELD, "left")[0]
assert abs(S_left - S_right - FIELD) < 3e-5

rho = (EPS_SI - EPS_CAF2) / (EPS_SI + EPS_CAF2)
image_sum = 0.0
for n in range(1, 16):
    if n % 2 == 0:
        avg = 1 / n
    else:
        avg = quad(lambda u: 2 * np.cos(np.pi * u)**2 / (n - 2 * u),
                   -0.5, 0.5)[0]
    image_sum += 2 * rho**n * avg
image_S = COULOMB / (2 * EPS_SI * L0**2) * image_sum

kv = VALLEY_FRACTION * 2 * np.pi / LATTICE
valley = S0 / np.hypot(kap0, kv)
re = quad(lambda x: np.exp(-2*kap0*x) * np.cos(2*kv*x), 0, 3, limit=200)[0]
im = quad(lambda x: np.exp(-2*kap0*x) * np.sin(2*kv*x), 0, 3, limit=200)[0]
assert abs(2 * S0 * np.hypot(re, im) / valley - 1) < 1e-6

other = level(L0, mw=MT, mb=MB) - level(L0, mb=MB)
capacity = 2 * MT * KT / (np.pi * C)
step_change = level(L0 + STEP) - E0

print(f"film thickness L = {L0:.2f} nm")
print(f"barrier height V0 = {V0:.2f} eV")
print(f"quantization mass = {MZ:.2f} m0")
print(f"in-plane mass = {MT:.2f} m0")
print(f"rms roughness = {STEP:.2f} nm")
print(f"correlation length = {CORR:.1f} nm")
print(f"temperature = {TEMP:.0f} K")
print(f"electron density = {DENSITY*1e14:.1e} cm^-2")
print(f"level energy E = {E0:.5f} eV")
print(f"hard-wall energy = {hard_S(L0)*L0/2:.5f} eV")
print(f"well wavevector k = {k_well:.4f} nm^-1")
print(f"barrier decay kappa = {kap0:.4f} nm^-1")
print(f"penetration 2/kappa = {2/kap0:.4f} nm")
print(f"effective width L+2/kappa = {leff:.4f} nm")
print(f"probability in barriers = {p_out:.5f}")
print(f"dE/dL, formula = {-S0:.5f} eV/nm")
print(f"dE/dL, diagonalization = {wall_slopes(L0)[0]:.5f} eV/nm")
print(f"dE/dL, converted = {-S0/10:.6f} eV/angstrom")
print(f"dE/dL, hard wall = {-hard_S(L0):.5f} eV/nm")
print(f"sensitivity ratio r = {r0:.4f}")
print(f"rate exponent in L = {exponent_formula(L0):.3f}")
for L, rate, law in table:
    print(f"L={L:.1f} nm: rate ratio {rate:.4f}, deep law {law:.4f}")
print(f"maximum S at k0 L = {x_max:.4f}")
print(f"maximum S/(V0 k0) = {s_max:.4f}")
print(f"small-ripple gap/(S A) = {small_ratio:.5f}")
print(f"ripple A={amp:.3f} nm: gap/(S A) = {large_ratio:.4f}")
print(f"roughness mobility, finite wall = {mu_soft:.0f} cm2/Vs")
print(f"roughness mobility, hard wall = {mu_hard:.0f} cm2/Vs")
print(f"mobility gain = {mu_soft/mu_hard:.3f}")
print(f"finite-wall mobility, simple Debye screening = {mu_screened:.0f} cm2/Vs")
print(f"rough CaF2 barrier mass = {MB:.2f} m0")
print(f"S with that barrier mass = {S_mass:.5f} eV/nm")
print(f"static permittivity Si = {EPS_SI:.1f}")
print(f"static permittivity CaF2 = {EPS_CAF2:.1f}")
print(f"image-charge addition to S = {image_S:.5f} eV/nm")
print(f"transverse field = {FIELD_MV_CM:.2f} MV/cm")
print(f"left-wall S in field = {S_left:.5f} eV/nm")
print(f"right-wall S in field = {S_right:.5f} eV/nm")
print(f"one-step energy change = {step_change:.5f} eV")
print(f"linear estimate of it = {-S0*STEP:.5f} eV")
print(f"largest first-order valley shift, unit overlap = {valley:.5f} eV")
print(f"second subband spacing = {level(L0, 2)-E0:.4f} eV")
print(f"offset of other valleys, rough barrier mass = {other:.4f} eV")
print(f"thermal energy kT = {KT:.5f} eV")
print(f"density/(2D thermal capacity) = {DENSITY/capacity:.4f}")
print(f"1 nm barrier factor = {np.exp(-2*kap0):.2e}")
print(f"Born strength = {S0*STEP*MT*CORR**2/C:.3f}")
print("done: every assertion held")
```

Running it gives:

```
film thickness L = 2.00 nm
barrier height V0 = 2.40 eV
quantization mass = 0.92 m0
in-plane mass = 0.19 m0
rms roughness = 0.14 nm
correlation length = 4.0 nm
temperature = 300 K
electron density = 1.0e+11 cm^-2
level energy E = 0.07973 eV
hard-wall energy = 0.10218 eV
well wavevector k = 1.3875 nm^-1
barrier decay kappa = 7.4852 nm^-1
penetration 2/kappa = 0.2672 nm
effective width L+2/kappa = 2.2672 nm
probability in barriers = 0.00392
dE/dL, formula = -0.07033 eV/nm
dE/dL, diagonalization = -0.07033 eV/nm
dE/dL, converted = -0.007033 eV/angstrom
dE/dL, hard wall = -0.10218 eV/nm
sensitivity ratio r = 0.6883
rate exponent in L = -5.286
L=1.0 nm: rate ratio 0.2372, deep law 0.2297
L=2.0 nm: rate ratio 0.4738, deep law 0.4712
L=3.0 nm: rate ratio 0.6030, deep law 0.6019
L=5.0 nm: rate ratio 0.7351, deep law 0.7348
L=8.0 nm: rate ratio 0.8237, deep law 0.8236
maximum S at k0 L = 1.0745
maximum S/(V0 k0) = 0.2907
small-ripple gap/(S A) = 0.99991
ripple A=0.198 nm: gap/(S A) = 1.0044
roughness mobility, finite wall = 7431 cm2/Vs
roughness mobility, hard wall = 3520 cm2/Vs
mobility gain = 2.111
finite-wall mobility, simple Debye screening = 9076 cm2/Vs
rough CaF2 barrier mass = 1.00 m0
S with that barrier mass = 0.06933 eV/nm
static permittivity Si = 11.7
static permittivity CaF2 = 6.8
image-charge addition to S = 0.01125 eV/nm
transverse field = 0.10 MV/cm
left-wall S in field = 0.07546 eV/nm
right-wall S in field = 0.06546 eV/nm
one-step energy change = -0.00900 eV
linear estimate of it = -0.00985 eV
largest first-order valley shift, unit overlap = 0.00569 eV
second subband spacing = 0.2379 eV
offset of other valleys, rough barrier mass = 0.1124 eV
thermal energy kT = 0.02585 eV
density/(2D thermal capacity) = 0.0244
1 nm barrier factor = 3.15e-07
Born strength = 0.393
done: every assertion held
```
